\paragraph{What is held fixed.}
Let $a(\mathbf r)$ and $b(\mathbf r)$ be real, continuous, normalised and linearly independent orbitals on centres A and B. Each holds one electron, and both electrons have the spin function $\alpha$. The overlap integral is
\begin{equation}
S=\int a\,b\,d^3r ,\qquad |S|<1 ,
\end{equation}
where the bound is the Cauchy--Schwarz inequality, made strict by linear independence. The orbitals are frozen: they keep the form they have on the separated fragments, and the state of the pair is the single determinant built from them. These premises set the range of validity of what follows, and no expansion in $S$ is made.

Densities are electron number densities, so the electronic charge density is $-e\rho$, with $e>0$. The deformation is measured from the density of the plain product $a(\mathbf r_1)b(\mathbf r_2)$:
\begin{equation}
\rho_0=a^2+b^2 ,\qquad \Delta\rho=\rho-\rho_0 .
\end{equation}

\paragraph{Why the normalising factor contains $S$.}
The spin factor $\alpha(1)\alpha(2)$ is symmetric under exchange of the electrons, so the Pauli principle requires an antisymmetric spatial factor. With $a_1=a(\mathbf r_1)$, and likewise for the other combinations, this factor and its square are
\begin{align}
\Psi&=N\,(a_1b_2-b_1a_2),\\
\Psi^2&=N^2\left(a_1^2b_2^2+b_1^2a_2^2-2\,a_1b_1\,a_2b_2\right).
\label{eq:square}
\end{align}
On integration over both positions, each of the first two terms in the bracket gives 1. The cross term is a product of a function of $\mathbf r_1$ and the same function of $\mathbf r_2$, each with integral $S$, and gives $-2S^2$. Unit norm therefore requires
\begin{equation}
N^2=\frac{1}{2(1-S^2)} .
\label{eq:norm}
\end{equation}

\paragraph{From the pair function to the density.}
Either electron may be the one found at $\mathbf r$, and $\Psi^2$ is symmetric in the two positions. The density is thus twice the integral of $\Psi^2$ over the second position. In Eq.~\eqref{eq:square} this integration replaces $b_2^2$ and $a_2^2$ by 1 and $a_2b_2$ by $S$. With Eq.~\eqref{eq:norm},
\begin{equation}
\rho(\mathbf r)=2\int\Psi(\mathbf r,\mathbf r_2)^2\,d^3r_2
=\frac{a^2+b^2-2S\,ab}{1-S^2} .
\label{eq:rho}
\end{equation}
The cross term carries one power of $S$ because one of the two overlap factors has been integrated; the other remains as the function $ab$. Integration over $\mathbf r$ gives $(2-2S^2)/(1-S^2)=2$, the number of electrons.

\paragraph{The subtraction, and why nothing is lost.}
Write $\rho_0$ over the same denominator, as $(1-S^2)(a^2+b^2)/(1-S^2)$. Subtracting it from Eq.~\eqref{eq:rho} leaves $S^2(a^2+b^2)-2S\,ab$ in the numerator, so that
\begin{equation}
\boxed{\;\Delta\rho=\frac{S\left[S\,(a^2+b^2)-2ab\right]}{1-S^2}\;}
\label{eq:delta}
\end{equation}
The integral of the bracket is $2S-2S$, whence
\begin{equation}
\int\Delta\rho\,d^3r=0 .
\label{eq:zero}
\end{equation}
The term in $ab$ removes $2S^2/(1-S^2)$ electrons, and the term in $a^2+b^2$ returns the same number with the shape of the original orbital densities. Both integrated amounts are of second order in $S$, although the term in $ab$ displays a single factor $S$.

Reversing the sign of $b$ reverses both $S$ and $ab$ and leaves Eq.~\eqref{eq:delta} unchanged, so the deformation is independent of the choice of orbital signs. For $S=0$ it vanishes everywhere, even where $ab\neq0$. No Hamiltonian has entered the derivation: the deformation follows from antisymmetry at fixed orbitals.

\paragraph{Why orthogonalising first gives the same answer.}
Define the combinations
\begin{equation}
g=\frac{a+b}{\sqrt{2(1+S)}} ,\qquad u=\frac{a-b}{\sqrt{2(1-S)}} .
\label{eq:gu}
\end{equation}
They are normalised because $\int(a\pm b)^2d^3r=2(1\pm S)$, and orthogonal because $\int(a^2-b^2)\,d^3r=0$. Multiplying out gives
\begin{equation}
\frac{u_1g_2-g_1u_2}{\sqrt2}=\frac{a_1b_2-b_1a_2}{\sqrt{2(1-S^2)}} ,
\end{equation}
so the determinant of $u$ and $g$ is the same state as before. By the Slater--Condon rules, the density of a determinant of orthonormal spin orbitals is the sum of their squares. Hence $\rho=g^2+u^2$, which reproduces Eq.~\eqref{eq:rho} when the two fractions are added.

The reference density takes a different form in these functions. From $(a+b)^2+(a-b)^2=2(a^2+b^2)$ it follows that
\begin{equation}
\rho_0=(1+S)\,g^2+(1-S)\,u^2 ,\qquad \Delta\rho=S\,(u^2-g^2).
\end{equation}
For $S>0$, antisymmetrisation lowers the occupation of $g$ from $1+S$ to 1 and raises that of $u$ from $1-S$ to 1. Since $g$ and $u$ are both normalised, this is a second proof of Eq.~\eqref{eq:zero}.

\paragraph{What ``like atoms'' has to mean on the midplane.}
Suppose that $b$ is the mirror image of $a$ in the plane that bisects AB at right angles; this premise also fixes the relative sign of the orbitals. On that plane $a=b$, so $\rho_0=2a^2$, and Eq.~\eqref{eq:rho} becomes
\begin{equation}
\rho=\frac{2a^2(1-S)}{(1-S)(1+S)}=\frac{\rho_0}{1+S} ,\qquad
\Delta\rho=-\frac{S}{1+S}\,\rho_0 .
\label{eq:mid}
\end{equation}
The factor $1/(1+S)$ is the same at every point of the plane, whatever the distance from the axis. It is a reduction when $S>0$, which holds for orbitals that are positive everywhere. The relative change on the plane is of first order in $S$. The density does not acquire a node there: $u$ vanishes on the plane, but $g^2=2a^2/(1+S)$ remains.

\paragraph{Where the density falls and where it rises.}
Take $a$ and $b$ positive everywhere, so that $0<S<1$. Since $a^2+b^2=2ab\cosh[\ln(a/b)]$, Eq.~\eqref{eq:delta} can be written
\begin{equation}
\Delta\rho=\frac{2S\,ab}{1-S^2}\left[S\cosh\!\left(\ln\frac ab\right)-1\right].
\label{eq:cosh}
\end{equation}
The factor in front of the bracket is positive. The density therefore falls where
\begin{equation}
\left|\ln\frac ab\right|<\operatorname{arcosh}\frac1S ,
\end{equation}
and rises where the inequality is reversed. At given $S$, the sign of the deformation at a point is decided by the ratio of the two amplitudes there.

\paragraph{What changes for two closed shells.}
The spin orbitals $a\alpha$ and $b\beta$ are orthogonal through their spin factors, whatever the value of $S$. Their determinant has the density $a^2+b^2$ and shows no deformation.

For two doubly occupied orbitals, the determinant contains $a\alpha$, $b\alpha$, $a\beta$ and $b\beta$. Applying Eq.~\eqref{eq:gu} within each spin is an invertible linear transformation of its columns, which multiplies it by a constant that normalisation removes. The resulting spin orbitals $g\alpha$, $u\alpha$, $g\beta$ and $u\beta$ are orthonormal, and the four-electron densities are
\begin{equation}
\rho^{(4)}=2(g^2+u^2)=2\rho ,\qquad \rho_0^{(4)}=2\rho_0 ,\qquad
\Delta\rho^{(4)}=2\,\Delta\rho .
\label{eq:four}
\end{equation}
Each of the two same-spin pairs contributes one copy of Eq.~\eqref{eq:delta}. The midplane factor and the boundary between loss and gain are unchanged.

\paragraph{The overlap of two 1s functions, worked out.}
Place A at $z=-R/2$ and B at $z=R/2$ on the $z$ axis, let $r_A$ and $r_B$ be the distances from them, and take
\begin{equation}
a=\sqrt{\frac{\zeta^3}{\pi}}\,e^{-\zeta r_A},\qquad
b=\sqrt{\frac{\zeta^3}{\pi}}\,e^{-\zeta r_B},\qquad w=\zeta R .
\label{eq:orbitals}
\end{equation}
Use the prolate spheroidal coordinates $\mu=(r_A+r_B)/R\ge1$ and $\nu=(r_A-r_B)/R$, with $-1\le\nu\le1$. After integration over the azimuth, the volume element is $(\pi R^3/4)(\mu^2-\nu^2)\,d\mu\,d\nu$. In these coordinates $ab=(\zeta^3/\pi)e^{-w\mu}$ and $\ln(a/b)=-w\nu$. The integrals needed, the second found by integrating by parts twice, are
\begin{equation}
\int_1^\infty e^{-w\mu}d\mu=\frac{e^{-w}}{w},\qquad
\int_1^\infty \mu^2e^{-w\mu}d\mu=\frac{e^{-w}}{w^3}\,(w^2+2w+2).
\label{eq:aux}
\end{equation}
The integral of $\mu^2-\nu^2$ over $\nu$ is $2(\mu^2-\tfrac13)$, so
\begin{equation}
S=\frac{w^3}{2}\int_1^\infty\left(\mu^2-\tfrac13\right)e^{-w\mu}d\mu
=\left(1+w+\frac{w^2}{3}\right)e^{-w}.
\label{eq:S}
\end{equation}

\paragraph{The shape of the depleted region.}
For these orbitals Eq.~\eqref{eq:cosh} reads
\begin{equation}
\Delta\rho=\frac{2\zeta^3}{\pi}\,\frac{S}{1-S^2}\,e^{-w\mu}\left[S\cosh(w\nu)-1\right].
\label{eq:delta1s}
\end{equation}
It is negative for $|\nu|<\nu_0$, where
\begin{equation}
\nu_0=\frac1w\operatorname{arcosh}\frac1S .
\label{eq:nu0}
\end{equation}
A continuous function that is negative on the midplane and integrates to zero must be positive somewhere, so $\nu_0<1$. The surfaces $\nu=\pm\nu_0$ are the two sheets of a hyperboloid with the nuclei as foci, and they cut the axis at $z=\pm\nu_0R/2$. The nuclei, at $\mu=1$ and $\nu=\mp1$, consequently lie in the regions of gain at every separation $R>0$.

\paragraph{How many electrons move.}
Define $q$ as the integral of $-\Delta\rho$ over the depleted region; by Eq.~\eqref{eq:zero} it equals the total gain outside that region. Integrating Eq.~\eqref{eq:delta1s} over $\mu$ with Eq.~\eqref{eq:aux}, and using the symmetry in $\nu$, gives
\begin{equation}
q=\frac{S\,e^{-w}}{1-S^2}\int_0^{\nu_0}\left[w^2(1-\nu^2)+2w+2\right]\left[1-S\cosh(w\nu)\right]d\nu .
\label{eq:q}
\end{equation}
At each point $-\Delta\rho<2S\,ab/(1-S^2)$, so $q<2S^2/(1-S^2)$. The net transfer is smaller than the amount removed by the term in $ab$ because the two terms of Eq.~\eqref{eq:delta} partly cancel point by point.

\paragraph{Zero charge does not mean zero multipole moments.}
The deformation \eqref{eq:delta1s} is even under inversion through the midpoint and so has no dipole moment. Define its quadrupole moment by $\Delta\Theta=-e\int\Delta\rho\,Q\,d^3r$, with $Q=(3z^2-r^2)/2$ and $r$ measured from the midpoint. Since $Q$ is harmonic, the mean-value theorem makes its average over either spherical density, $a^2$ or $b^2$, equal to its value $R^2/4$ at the nucleus.

For the term in $ab$, substitute $z=R\mu\nu/2$ and $r^2=R^2(\mu^2+\nu^2-1)/4$. The integral over $\nu$ is
\begin{equation}
\frac{R^2}{8}\int_{-1}^{1}(\mu^2-\nu^2)(3\mu^2\nu^2-\mu^2-\nu^2+1)\,d\nu
=\frac{R^2}{10}\left(\mu^2-\tfrac13\right).
\end{equation}
This is $R^2/20$ times the corresponding integral in the overlap, so $\int ab\,Q\,d^3r=SR^2/20$. Equation~\eqref{eq:delta} then gives
\begin{equation}
\Delta\Theta=-\frac{eS}{1-S^2}\left(\frac{SR^2}{2}-\frac{SR^2}{10}\right)
=-\frac25\,\frac{eR^2S^2}{1-S^2} .
\label{eq:theta}
\end{equation}

\paragraph{Numbers for two Li$^+$ shells in contact.}
Model each ion as a $1s^2$ shell with nuclear charge $Z=3$ and an orbital of the form \eqref{eq:orbitals}. Fix the exponent by minimising the energy of the isolated ion. With $x=\zeta a_0$, where $a_0$ is the Bohr radius, the hydrogenic integrals in hartree are $x^2$ for the kinetic energy of the two electrons, $-2Zx$ for their attraction to the nucleus and $5x/8$ for their repulsion. The sum is least at $x=Z-5/16$, which is 2.6875.

Represent contact by an assumed separation of 2 bohr, or 1.06 \AA; the values below belong to this model. Then $w$ is 5.375. The spheres of radius $R/2$ about the two nuclei touch, and each encloses the fraction
\begin{equation}
\int_0^{R/2}4\zeta^3r_A^2\,e^{-2\zeta r_A}\,dr_A=1-\left(1+w+\frac{w^2}{2}\right)e^{-w}
\end{equation}
of its own undeformed shell, here 90.4\,\%.

Equation~\eqref{eq:S} gives an overlap $S$ of 0.0741. By Eq.~\eqref{eq:mid} the density on the whole midplane is multiplied by 0.931, a reduction of 6.90\,\%. At the midpoint, the four-electron density of Eq.~\eqref{eq:four} falls from 0.1145\,$a_0^{-3}$ to 0.1066\,$a_0^{-3}$. At each nucleus, Eq.~\eqref{eq:delta1s}, doubled for the two spins, gives a gain of 0.0597\,$a_0^{-3}$, or 0.483\,\% of the undeformed density there. This gain is larger than the midpoint loss in absolute terms and smaller in relative terms.

From Eq.~\eqref{eq:nu0}, $\nu_0$ is 0.613, so the depleted region extends along the axis to 0.324 \AA\ on either side of the midpoint. Numerical integration of Eq.~\eqref{eq:q} shows that $2q$, the number of electrons leaving this region for both spins together, is 0.0116, against the upper bound $4S^2/(1-S^2)$ of 0.0221. Half of them go to the side of each nucleus. The pair of ions keeps its total charge and its zero dipole moment about the midpoint, while by Eq.~\eqref{eq:theta} its quadrupole moment changes by $2\Delta\Theta$, which is −0.0177\,$ea_0^2$.